# Why nonuniform doping breaks the universal surface-field–surface-potential relation: test program

```python
"""
Result under test: for a p-type semiconductor with acceptor profile N(x), N -> Nb deep,
    Es^2 = F(psi_s)^2 + (2 q/eps) * integral of (N - Nb) * E dx ,
so equal surface doping and equal surface potential do not fix the surface field Es.
psi : potential measured from the neutral deep bulk (V);  E = -dpsi/dx (V/cm)
F   : field-potential function of the uniformly doped semiconductor
x   : depth below the surface (cm);  densities in cm^-3
Profile U is uniform; profile B has an added buried bump, zero at surface and at depth.
The fields come from a finite-difference solution of the Poisson equation with classical
carriers; hole confinement, left out here, would make the accumulation fields much weaker.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import trapezoid
from scipy.linalg import solve_banded
from scipy.special import ai_zeros

q = const.e
eps_si = 11.7 * const.epsilon_0 / 100.0      # F/cm
eps_ox = 3.9 * const.epsilon_0 / 100.0       # F/cm
nm = 1e-7                                    # cm
MV = 1e6                                     # V/cm in one MV/cm

# rough typical inputs
T_room, T_hot = 300.0, 358.0                 # K
gap = 1.12                                   # eV
ni_room = 1e10
Nb = 2e17
bump_height, bump_centre, bump_half = 5e17, 20 * nm, 15 * nm
psi_main = 0.8
t_ox = 2 * nm
Nv = 3e19                                    # valence-band effective density
acceptor_level = 0.045                       # eV
gate_side = 50 * nm
junction_drop = 2.0                          # V, drain bias plus built-in potential


def thermal_voltage(T):
    return const.k * T / q


Vt = thermal_voltage(T_room)


def bump(x):
    theta = np.pi * (x - bump_centre) / (2 * bump_half)
    return np.where(np.abs(x - bump_centre) < bump_half,
                    bump_height * np.cos(theta) ** 2, 0.0)


def bump_slope(x):
    theta = np.pi * (x - bump_centre) / (2 * bump_half)
    return np.where(np.abs(x - bump_centre) < bump_half,
                    -bump_height * np.sin(2 * theta) * np.pi / (2 * bump_half), 0.0)


def solve_poisson(x, N, psi_s, T=T_room, ni=ni_room, p_ion=np.inf):
    """Newton solution; p_ion is the hole density at which half the acceptors are ionized."""
    vt = thermal_voltage(T)
    h = x[1] - x[0]
    if np.isinf(p_ion):
        p_bulk = Nb
    else:
        p_bulk = 0.5 * p_ion * (np.sqrt(1 + 4 * Nb / p_ion) - 1)
    n_bulk = ni ** 2 / p_bulk

    def curvature(psi):
        p = p_bulk * np.exp(-psi / vt)
        n = n_bulk * np.exp(psi / vt)
        ionized = N / (1 + p / p_ion)
        slope = ionized / (1 + p / p_ion) * (p / p_ion) / vt + (n + p) / vt
        return q / eps_si * (ionized + n - p), q / eps_si * slope

    width = np.sqrt(2 * eps_si * (abs(psi_s) + vt) / (q * Nb))
    psi = psi_s * np.clip(1 - x / width, 0, None) ** 2
    psi[-1] = 0.0
    converged = False
    for _ in range(400):
        g, dg = curvature(psi)
        residual = psi[:-2] - 2 * psi[1:-1] + psi[2:] - h ** 2 * g[1:-1]
        bands = np.ones((3, len(x) - 2))
        bands[1] = -2 - h ** 2 * dg[1:-1]
        step = np.clip(solve_banded((1, 1), bands, -residual), -0.1, 0.1)
        psi[1:-1] += step
        if np.max(np.abs(step)) < 1e-9:
            converged = True
            break
    assert converged
    surface_field = (psi[0] - psi[1]) / h + 0.5 * h * curvature(psi)[0][0]
    return psi, surface_field


def F_squared(psi):
    n_bulk = ni_room ** 2 / Nb
    return 2 * q / eps_si * (Nb * psi + Vt * Nb * np.expm1(-psi / Vt)
                             + Vt * n_bulk * np.expm1(psi / Vt))


def F_uniform(psi):
    return np.sign(psi) * np.sqrt(max(F_squared(psi), 0.0))


x = np.linspace(0, 300 * nm, 6001)
N_U = np.full_like(x, Nb)
N_B = Nb + bump(x)

# fields of both profiles over accumulation, zero potential, depletion, inversion
table = []
for psi_s in (-0.1, 0.0, 0.4, 0.8, 0.9):
    psi_U, E_U = solve_poisson(x, N_U, psi_s)
    psi_B, E_B = solve_poisson(x, N_B, psi_s)
    # uniform doping obeys the universal relation
    assert abs(E_U - F_uniform(psi_s)) < 1e-3 * abs(F_uniform(psi_s)) + 1.0
    # corrected relation, dopant-force form and doping-gradient form
    field = -np.gradient(psi_B, x, edge_order=2)
    force_term = trapezoid((N_B - Nb) * field, x)
    gradient_term = trapezoid(psi_B * bump_slope(x), x)
    for term in (force_term, gradient_term):
        predicted = F_squared(psi_s) + 2 * q / eps_si * term
        assert abs(predicted / E_B ** 2 - 1) < 3e-3
    # ordering theorem: lower potential everywhere, larger signed surface field
    assert np.max(psi_B - psi_U) < 1e-8
    assert E_B > E_U + 1.0
    mean_N = Nb + force_term / psi_s if psi_s > 0 else None
    table.append((psi_s, E_U, E_B, mean_N))

# main case
psi_U, E_U = solve_poisson(x, N_U, psi_main)
psi_B, E_B = solve_poisson(x, N_B, psi_main)
field_B = -np.gradient(psi_B, x, edge_order=2)
force_term = trapezoid((N_B - Nb) * field_B, x)
difference = E_B - E_U

# grid refinement
x_fine = np.linspace(0, 300 * nm, 12001)
E_fine = solve_poisson(x_fine, Nb + bump(x_fine), psi_main)[1]
assert abs(E_fine / E_B - 1) < 2e-4

# a buried dip lowers the field
E_dip = solve_poisson(x, Nb - 0.3 * bump(x), psi_main)[1]
assert E_dip < E_U - 1.0

# universal curve holds below the bump and fails inside it
depth_rows = []
for depth in (50, 35, 20, 0):
    i = int(round(depth * nm / (x[1] - x[0])))
    local_field = E_B if i == 0 else field_B[i]
    depth_rows.append((depth, psi_B[i], local_field, F_uniform(psi_B[i])))
for depth, _, actual, universal in depth_rows:
    if depth >= 35:
        assert abs(actual / universal - 1) < 2e-3
    else:
        assert actual / universal > 1.05

# depletion estimate from dose and centroid
dose = trapezoid(bump(x), x)
centroid = trapezoid(x * bump(x), x) / dose
W_U = np.sqrt(2 * eps_si * (psi_main - Vt) / (q * Nb))
W_B = np.sqrt(W_U ** 2 - 2 * dose * centroid / Nb)
assert W_B > bump_centre + bump_half
difference_depl = q * dose / eps_si * (1 - 2 * centroid / (W_U + W_B))
assert abs(difference_depl / difference - 1) < 0.01

# response of the surface field to a thin extra sheet at fixed surface potential
sheet_depth, sheet_dose = 15 * nm, 1e10
sheet = np.exp(-0.5 * ((x - sheet_depth) / nm) ** 2)
sheet *= sheet_dose / trapezoid(sheet, x)
response = solve_poisson(x, N_B + sheet, psi_main)[1] - E_B
response_depl = q * sheet_dose / eps_si * (1 - sheet_depth / W_B)
assert abs(response_depl / response - 1) < 0.02

# gate-side consequences
charge_U, charge_B = eps_si * E_U, eps_si * E_B
gate_shift = (charge_B - charge_U) * t_ox / eps_ox

# sizes of some effects neglected in the main case
p_ion = Nv / 4 * np.exp(-acceptor_level / Vt)
ionized_bulk = 0.5 * p_ion * (np.sqrt(1 + 4 * Nb / p_ion) - 1) / Nb
diff_ion = (solve_poisson(x, N_B, psi_main, p_ion=p_ion)[1]
            - solve_poisson(x, N_U, psi_main, p_ion=p_ion)[1])
ni_hot = ni_room * (T_hot / T_room) ** 1.5 * np.exp(
    -gap / 2 * (1 / thermal_voltage(T_hot) - 1 / Vt))
diff_hot = (solve_poisson(x, N_B, psi_main, T=T_hot, ni=ni_hot)[1]
            - solve_poisson(x, N_U, psi_main, T=T_hot, ni=ni_hot)[1])
area = gate_side ** 2
bump_atoms = dose * area
weight = np.clip(1 - x / W_B, 0, None)
random_spread = q / eps_si * np.sqrt(trapezoid(N_B * weight ** 2, x) / area)
n_surface = ni_room ** 2 / Nb * np.exp(psi_main / Vt)
electron_sheet = trapezoid(ni_room ** 2 / Nb * np.exp(psi_B / Vt), x)
electron_share = q * electron_sheet / charge_B
mass = 0.92 * const.m_e
level = -ai_zeros(1)[0][0] * (const.hbar ** 2 / (2 * mass)) ** (1 / 3) \
    * (q * E_B * 100) ** (2 / 3) / q
junction_field = np.sqrt(2 * q * (Nb + bump_height) * junction_drop / eps_si)
assert psi_main < gap

print(f"temperature {T_room:.0f} K, thermal voltage {Vt*1e3:.2f} mV")
print(f"relative permittivity Si {eps_si*100/const.epsilon_0:.1f}, "
      f"oxide {eps_ox*100/const.epsilon_0:.1f}")
print(f"intrinsic density {ni_room:.1e} cm^-3, gap {gap:.2f} eV")
print(f"surface doping U {N_U[0]:.2e}, B {N_B[0]:.2e} cm^-3")
print(f"deep doping U {N_U[-1]:.2e}, B {N_B[-1]:.2e} cm^-3")
print(f"peak doping of B {N_B.max():.2e} cm^-3")
print(f"bump centre {centroid/nm:.1f} nm, half-width {bump_half/nm:.1f} nm")
print(f"bump dose {dose:.3e} cm^-2")
print(f"surface potential {psi_main:.2f} V")
print(f"twice bulk Fermi potential {2*Vt*np.log(Nb/ni_room):.3f} V")
print(f"surface electron density, both {n_surface:.2e} cm^-3")
print(f"surface field U {E_U/MV:.4f} MV/cm")
print(f"universal F at this potential {F_uniform(psi_main)/MV:.4f} MV/cm")
print(f"surface field B {E_B/MV:.4f} MV/cm")
print(f"field difference B-U {difference/MV:.4f} MV/cm, ratio B/U {E_B/E_U:.3f}")
print(f"F^2 {F_squared(psi_main)/MV**2:.5f} (MV/cm)^2")
print(f"dopant term {2*q/eps_si*force_term/MV**2:.5f} (MV/cm)^2")
print(f"field squared of B {E_B**2/MV**2:.5f} (MV/cm)^2")
print(f"surface field with buried dip {E_dip/MV:.4f} MV/cm")
print(f"lowest doping in the dip {np.min(Nb-0.3*bump(x)):.2e} cm^-3")
print("scan: potential V, field U, field B in MV/cm")
for psi_s, e_u, e_b, mean_N in table:
    print(f"  {psi_s:5.2f}  {e_u/MV:8.4f}  {e_b/MV:8.4f}")
for psi_s, e_u, e_b, mean_N in table:
    if mean_N is not None:
        print(f"potential-averaged doping of B at {psi_s:.1f} V: {mean_N:.3e} cm^-3")
print("profile B: depth nm, potential V, field, F(potential) in MV/cm")
for depth, pot, actual, universal in depth_rows:
    print(f"  {depth:3d}  {pot:7.4f}  {actual/MV:7.4f}  {universal/MV:7.4f}")
print(f"depletion widths U {W_U/nm:.2f} nm, B {W_B/nm:.2f} nm")
print(f"depletion-formula difference {difference_depl/MV:.4f} MV/cm")
print(f"surface charge magnitude U {charge_U*1e6:.4f}, B {charge_B*1e6:.4f} uC/cm2")
print(f"oxide {t_ox/nm:.1f} nm, gate-voltage difference {gate_shift*1e3:.1f} mV")
print(f"ionized bulk fraction (level {acceptor_level*1e3:.0f} meV) {ionized_bulk:.3f}")
print(f"difference with incomplete ionization {diff_ion/MV:.4f} MV/cm")
print(f"difference at {T_hot:.0f} K {diff_hot/MV:.4f} MV/cm")
print(f"bump atoms under {gate_side/nm:.0f} nm square gate {bump_atoms:.1f}")
print(f"random-dopant spread of field B {random_spread/MV:.4f} MV/cm")
print(f"electron share of charge B {electron_share*100:.3f} percent")
print(f"surface quantum level (longitudinal electron mass) {level*1e3:.0f} meV above band edge")
print(f"bulk hole degeneracy correction {Nb/Nv/2**1.5*100:.2f} percent")
print(f"gap minus band bending {gap-psi_main:.2f} eV")
print(f"drain-junction field at {junction_drop:.0f} V drop {junction_field/MV:.2f} MV/cm")
print("no test failed")
```

Output:

```
temperature 300 K, thermal voltage 25.85 mV
relative permittivity Si 11.7, oxide 3.9
intrinsic density 1.0e+10 cm^-3, gap 1.12 eV
surface doping U 2.00e+17, B 2.00e+17 cm^-3
deep doping U 2.00e+17, B 2.00e+17 cm^-3
peak doping of B 7.00e+17 cm^-3
bump centre 20.0 nm, half-width 15.0 nm
bump dose 7.500e+11 cm^-2
surface potential 0.80 V
twice bulk Fermi potential 0.869 V
surface electron density, both 1.38e+16 cm^-3
surface field U 0.2191 MV/cm
universal F at this potential 0.2191 MV/cm
surface field B 0.2993 MV/cm
field difference B-U 0.0802 MV/cm, ratio B/U 1.366
F^2 0.04800 (MV/cm)^2
dopant term 0.04159 (MV/cm)^2
field squared of B 0.08959 (MV/cm)^2
surface field with buried dip 0.1940 MV/cm
lowest doping in the dip 5.00e+16 cm^-3
scan: potential V, field U, field B in MV/cm
  -0.10   -0.2622   -0.2592
   0.00    0.0000    0.0112
   0.40    0.1521    0.2122
   0.80    0.2191    0.2993
   0.90    0.2436    0.3235
potential-averaged doping of B at 0.4 V: 3.770e+17 cm^-3
potential-averaged doping of B at 0.8 V: 3.681e+17 cm^-3
potential-averaged doping of B at 0.9 V: 3.628e+17 cm^-3
profile B: depth nm, potential V, field, F(potential) in MV/cm
   50   0.0370   0.0327   0.0327
   35   0.1164   0.0750   0.0750
   20   0.2895   0.1793   0.1277
    0   0.8000   0.2993   0.2191
depletion widths U 70.75 nm, B 59.21 nm
depletion-formula difference 0.0803 MV/cm
surface charge magnitude U 0.2270, B 0.3101 uC/cm2
oxide 2.0 nm, gate-voltage difference 48.1 mV
ionized bulk fraction (level 45 meV) 0.882
difference with incomplete ionization 0.0802 MV/cm
difference at 358 K 0.0791 MV/cm
bump atoms under 50 nm square gate 18.7
random-dopant spread of field B 0.0264 MV/cm
electron share of charge B 0.062 percent
surface quantum level (longitudinal electron mass) 78 meV above band edge
bulk hole degeneracy correction 0.24 percent
gap minus band bending 0.32 eV
drain-junction field at 2 V drop 0.66 MV/cm
no test failed
```
